When conductance resolves fewer interface traps than capacitance

In a depleted MOS capacitor, interface traps produce both a change of capacitance and a loss, and the largest loss is smaller than the full capacitance change. Conductance can nevertheless resolve a lower trap density, because the large trap-free capacitance adds almost nothing to the loss. The advantage depends on the instrument. Let Δ be the fractional mismatch between a low-frequency and a high-frequency capacitance reading, and φ the residual phase error of a conductance reading, in radians. To first order in these errors, the false trap density is smaller for conductance if

φ < 0.402 Δ.

If the errors are instead random and equally large in the storage and loss parts of the measured capacitance, at every frequency used, conductance is somewhat worse.

**The model**

The substrate is n-type and depleted at its surface. The trap density D, per cm² and per eV, is flat over several kT, and the traps exchange electrons with the conduction band alone. The surface potential is uniform, the ac signal is small and the oxide does not leak. Admittances Y and capacitances are per unit area, and signals vary as exp(jωt). The complex capacitance is

C* = Y/(jω) = C − jG/ω,

so a positive loss G/ω appears as a negative imaginary part.

A trap is occupied with probability f, whose equilibrium value is f0. With capture coefficient c, emission rate e and surface electron density n_s,

df/dt = c n_s(1 − f) − e f.

At equilibrium the two terms balance, so e = c n0(1 − f0)/f0, where n0 is the equilibrium value of n_s. A small potential δψ, counted positive when it attracts electrons, changes n_s by n0u, with u = qδψ/kT. To first order,

jω δf = c n0 u(1 − f0) − (c n0 + e)δf.

Since c n0 + e = c n0/f0, multiplying by f0τ, with τ = 1/(c n0), gives

δf = f0(1 − f0)u / (1 + jωτf0).

The added electron charge is the sum over trap energies. For the Fermi function, dE = −kT df0/[f0(1 − f0)], which cancels the numerator. With x = ωτ, the sum becomes

∫ δf dE = kT u ∫₀¹ df0/(1 + jxf0) = qδψ ln(1 + jx)/(jx).

The traps therefore act as a complex capacitance Cit F(x), with

Cit = qD,  F(x) = ln(1 + jx)/(jx).

Here D per eV counts traps per volt of potential, so qD is in farads per area. Because ln(1 + jx) = ½ ln(1 + x²) + j arctan x,

F = arctan(x)/x − jL(x),  L(x) = ln(1 + x²)/(2x).

The first part is storage and the second is loss. Storage falls from 1 at low frequency to 0 at high frequency. Setting dL/dx = 0 gives

ln(1 + x²) = 2x²/(1 + x²).

Its positive root, found numerically, is x = 1.98, where L = x/(1 + x²) = 0.402. The largest loss signal is thus about 40 % of the full capacitance signal.

**Why traps dissipate**

Let r_c = c n_s(1 − f) and r_e = e f be the capture and emission rates. Each net capture lowers the free energy by kT ln(r_c/r_e), so free energy is dissipated at the rate

kT(r_c − r_e) ln(r_c/r_e) ≥ 0.

The two factors have the same sign, so this dissipation is never negative, whether capture or emission dominates. The instantaneous heat flow to the lattice also contains a reversible part that changes sign during the cycle and averages to zero, so dissipation and heat agree over a full cycle. To connect the dissipation with the conductance, insert the rates:

ln(r_c/r_e) = u + ln[f0/(1 − f0)] − ln[f/(1 − f)].

Now integrate over one steady cycle, using (r_c − r_e)dt = df. The last two terms depend on f alone and integrate to zero, because f returns to its starting value. What remains is ∮ qδψ df, the electrical work done on the trap. For a potential of amplitude V, the average power in a conductance Gp is GpV²/2. Over a period 2π/ω, with Gp/ω = CitL, the heat from all traps is

πV²Gp/ω = πV²Cit L.

The loss comes from occupancy that lags behind the potential. Very slowly driven traps stay near equilibrium, while very rapidly driven ones hardly change their occupancy. Both limits give L → 0.

The depletion charge also moves, but the local lag of the electrons that carry it is set by dielectric relaxation. For a permittivity ε_s and mobility μ, the lag angle is about ωε_s/(qμN), where N is the doping. It is 4.7×10⁻⁸ rad in the example below, for μ = 1200 cm²/Vs. The depletion layer itself therefore stores energy with almost no loss. The substrate behind it adds a larger loss, treated below as a series resistance.

Taken over all frequencies, the loss measures the same trap capacitance as the full capacitance step. Integration by parts gives

∫₀^∞ L dω/ω = ∫₀^∞ ln(1 + x²)/(2x²) dx = ∫₀^∞ dx/(1 + x²) = π/2,

since the boundary term −ln(1 + x²)/(2x) vanishes at both ends. Hence (2/π)∫(Gp/ω)dω/ω = Cit, the same quantity as the full capacitance step. The methods differ in how much of this signal they read at one frequency, and in their backgrounds and errors.

**The background at the gate**

Let C_D be the depletion capacitance and Cox the oxide capacitance. The traps are in parallel with C_D, and the oxide is in series with both:

K = C_D + Cit F,  C* = Cox K/(Cox + K).

The derivative is dC*/dK = Cox²/(Cox + K)². For few traps,

C* ≈ C0 + s²Cit F,

C0 = Cox C_D/(Cox + C_D),  s = Cox/(Cox + C_D).

The background C0 is real. It accompanies the capacitance signal s²Cit, while the loss signal s²Cit L starts from zero in this model.

To recover K from a reading, the oxide is removed by

K = Cox C*/(Cox − C*),  dK/dC* = Cox²/(Cox − C*)².

At C* = C0, the difference Cox − C0 equals Cox²/(Cox + C_D), so the derivative is 1/s². A fractional error in C0 is therefore multiplied by

B = C0/s² = C_D(1 + C_D/Cox).

The low–high method takes Cit as the difference of K at low and high frequency. If the low reading is too large by the fraction Δ, a trap-free capacitor shows

false Cit = ΔB.

A phase error multiplies C* by exp(−jφ) ≈ 1 − jφ. It turns C0 into a false loss φC0, which becomes φB after removal of the oxide. Dividing by the peak value of L gives

false Cit = φB/0.402.

Comparing the two results gives the opening condition. Biasing towards accumulation raises C_D and B, so both methods lose resolution, but their ratio is unchanged for fixed φ and Δ.

A gain error ε shared by all readings of C* acts differently. With Cox known exactly, it changes K by

δK = εC* dK/dC* = εK(1 + K/Cox).

A small trap contribution to K is then rescaled by 1 + ε(1 + 2C_D/Cox), in its real and imaginary parts alike. If Cox is read with the same gain error, the factor is simply 1 + ε. With no traps, both methods still report zero. The damaging error in capacitance is the mismatch between readings.

**A lightly trapped silicon capacitor**

Take Si/SiO₂ at 300 K with rough typical values: a 10 nm oxide, doping N = 10¹⁶ cm⁻³ and depletion band bending ψ = 0.20 V, counted positive when it repels electrons and so opposite in sign to δψ above. The trap density D = 5×10⁹ cm⁻² eV⁻¹ is low, as for a well-passivated interface. The relative permittivities are 11.7 and 3.9, giving Cox = 345 nF/cm².

Integrating Poisson's equation once, with the electron tail included and v = kT/q = 25.85 mV, gives the depletion charge

Q² = 2ε_s qN[ψ − v(1 − e^(−ψ/v))].

Differentiation gives C_D = dQ/dψ = ε_s qN(1 − e^(−ψ/v))/Q = 69.0 nF/cm². Hence C0 = 57.5 nF/cm², s² = 0.695 and B = 69.0 × (1 + 69.0/345) = 82.8 nF/cm².

The surface electron density is N e^(−ψ/v) = 4.37×10¹² cm⁻³. With c = 10⁻⁸ cm³/s, τ = 22.9 μs and the loss peaks at 1.98/(2πτ) = 13.8 kHz.

The trap capacitance is 0.801 nF/cm². At the gate, the full network gives a capacitance signal of 0.555 nF/cm², or 0.97 % of C0, and a peak loss signal of 0.223 nF/cm². On an area of 10⁻³ cm², that loss is a conductance of 19 nS.

Assume Δ = 0.5 % and φ = 0.2 mrad. The mismatch creates a background of 0.005 × 57.5 = 0.288 nF/cm², about half the capacitance signal. The phase error creates 0.0115 nF/cm², about one-twentieth of the loss signal. The corresponding false densities are 2.6×10⁹ and 2.6×10⁸ cm⁻² eV⁻¹. Conductance wins here by a factor of ten, and would break even at φ = 0.402 × 0.005 = 2.0 mrad.

Series resistance is a further source of false loss. For a resistance R_s times area, the admittance becomes Y/(1 + YR_s) ≈ Y(1 − YR_s), which adds a loss angle ωR_sC0. With 20 Ω on this device, the angle is 0.10 mrad at the peak and the false density is 1.3×10⁸ cm⁻² eV⁻¹. It grows with frequency, so fast traps are harder to measure this way unless the resistance is corrected for.

With this resistance included, the two signs of the mismatch make the capacitance method report 7.6×10⁹ or 2.4×10⁹ cm⁻² eV⁻¹. The two signs of φ make conductance report 5.4×10⁹ or 4.9×10⁹. Even without errors, a high reading at 1 MHz makes the capacitance result 1 % low: there x = 144, and arctan(x)/x = 0.011 of the trap response remains.

The bias must also match between the capacitance readings. For ψ well above v, C_D varies nearly as (ψ − v)^(−1/2). A 2 mV difference then changes it by about 2/(2 × 174) = 0.6 %, which imitates 2.5×10⁹ traps per cm² and eV. A 2 mV increase in bending lengthens τ by 8 %, but at fixed frequency it lowers the loss by just 0.2 %, because L is flat at its peak.

A single low-frequency capacitance can instead be compared with a calculated C_D, but the doping must then be known accurately. At fixed ψ, C_D varies as √N, so a 2 % doping error imitates 4.3×10⁹ cm⁻² eV⁻¹. The conductance extraction does not use a calculated C_D.

**Where the advantage ends**

Suppose every reading has independent random noise of size σ in both components of C*, the same at every frequency. The capacitance difference uses two readings and has error √2σ/s² in Cit. One loss reading has error σ/(0.402s²). The conductance error is larger by

1/(0.402√2) = 1.76.

If the loss reading is averaged twice as long, to equalize the total time, the factor falls to 1.24. Without a systematic background error, conductance has no advantage in this comparison. The result depends on the noise model. If the noise is equal in the admittance instead, the noise in C* scales as 1/ω and the low-frequency reading dominates. With that reading at 100 Hz, the ratio is about 0.018 in favour of conductance.

A well-matched capacitance pair can also win. For φ = 0.2 mrad, break-even lies at Δ = 0.0002/0.402 = 0.05 %. With Δ = 0.02 %, the false density from capacitance is 1.0×10⁸ cm⁻² eV⁻¹, below the 2.6×10⁸ from the phase error.

The assumption of a uniform surface potential can fail in real capacitors. Suppose it fluctuates with a Gaussian standard deviation of 2kT/q = 52 mV, a rough assumed value. Since τ depends exponentially on potential, the loss is spread over frequency. Averaging L numerically, with C_D held uniform, lowers its peak from 0.402 to 0.237. Using 0.402 would then make D 41 % too low, a larger error than the phase error caused above. The width of the measured spectrum can be used to correct it, as can its area if the frequency range is wide enough; 20 Hz to 1 MHz holds about 92 % of it here. The same spread raises the trap response left at 1 MHz from 1 % to 5 %, so the capacitance result also reads lower. The break-even phase error falls to 0.237 × 0.005 = 1.2 mrad, so the example still favours conductance for detecting traps.

Some other neglected effects are small here. Integrating the nonlinear rate equation in time, for a 10 mV amplitude at the surface, lowers the loss by 1.3 %. The surface hole-to-electron ratio is 5×10⁻⁶ for an intrinsic density of 10¹⁰ cm⁻³, so minority carriers matter little; towards inversion that assumption fails. The depletion charge alone gives an oxide field of 0.07 MV/cm. For a rectangular 3.1 eV barrier and a mass of 0.42 free-electron masses, the tunnelling factor is about 10⁻⁵¹. Its exponent is proportional to thickness, so at 1.5 nm the factor is near 10⁻⁸. Leakage must then be measured before a small loss is assigned to traps.
